Dear Marta,

An axial spin-1 ion responds differently to fields along and across its axis, and the difference reveals the sign of its zero-field splitting. The problems below derive both susceptibilities and end with a semiconductor crystal doped with such ions, with negative D.

The premises are these. Each ion has three states, those of S = 1, and the spin Hamiltonian

H = D S_z² + μ_B [g∥ B_z S_z + g⊥ B_x S_x],

with dimensionless spin operators. The ions are independent, all their axes lie along z, and each is in thermal equilibrium at temperature T. B is the field acting on an ion, N is the number of ions per volume, k is Boltzmann's constant, β = 1/(kT) and x = D/(kT). Susceptibilities are the dimensionless SI quantities χ = μ₀ ∂M/∂B, taken at B = 0, where M is the magnetisation along the field.


PROBLEM 1. THE LEVELS

Find the energies for a field along z and for a field along x.

Solution. Write |1⟩, |0⟩, |−1⟩ for the eigenstates of S_z. With B along z, let a = g∥ μ_B B. The Hamiltonian is diagonal, with energies

D + a, 0, D − a.

With B along x, let b = g⊥ μ_B B. Form the combinations

|s⟩ = (|1⟩ + |−1⟩)/√2, |d⟩ = (|1⟩ − |−1⟩)/√2.

For S = 1, S_x|0⟩ = |s⟩, S_x|s⟩ = |0⟩ and S_x|d⟩ = 0. So |d⟩ stays at energy D, while |0⟩ and |s⟩ form a two-by-two block with diagonal elements 0 and D and off-diagonal element b. Its eigenvalues satisfy E² − DE − b² = 0. The three energies are therefore

D, D/2 + R, D/2 − R, with R = √(D²/4 + b²).

The parallel field splits the doublet in first order. The transverse field, for D ≠ 0, shifts levels in second order, by mixing |0⟩ with |s⟩.


PROBLEM 2. THE FIELD ALONG THE AXIS

Derive χ∥.

Solution. The mean moment of an ion along the field is −⟨∂H/∂B⟩ = kT ∂(ln Z)/∂B, where Z is the partition function. From Problem 1,

Z∥ = 1 + 2e^(−x) cosh(βa).

Differentiation gives

M∥ = N g∥ μ_B · 2e^(−x) sinh(βa) / [1 + 2e^(−x) cosh(βa)].

To first order in B, sinh(βa) is βa and cosh(βa) is 1. Hence

χ∥ = (2N μ₀ g∥² μ_B² / kT) · e^(−x) / (1 + 2e^(−x)).

The factor 2e^(−x)/(1 + 2e^(−x)) is the zero-field population of the doublet |±1⟩. The parallel response is the Curie response of moments ±g∥ μ_B, weighted by that population.


PROBLEM 3. THE FIELD ACROSS THE AXIS

Derive χ⊥ for either sign of D.

Solution. The transverse energies give

Z⊥ = e^(−x) + 2e^(−x/2) cosh(βR).

Since dR/db = b/R, the magnetisation is

M⊥ = N g⊥ μ_B · 2e^(−x/2) b [sinh(βR)/R] / Z⊥.

The quotient sinh(βR)/R is even in R. At b = 0 it therefore equals sinh(x/2)/(D/2), whether D is positive or negative. With 2e^(−x/2) sinh(x/2) = 1 − e^(−x), the slope at zero field becomes

χ⊥ = (2N μ₀ g⊥² μ_B² / D) · (1 − e^(−x)) / (1 + 2e^(−x)).

When D is negative, both D and 1 − e^(−x) are negative, so χ⊥ is positive. At D = 0 the formula is read as its limit, in which (1 − e^(−x))/D becomes 1/(kT).


PROBLEM 4. HOT AND COLD

Find the behaviour for |D| ≪ kT, and then for T → 0 with each sign of D.

Solution. Expand both results to first order in x:

χ∥ = (2N μ₀ g∥² μ_B² / 3kT)(1 − x/3 + …),
χ⊥ = (2N μ₀ g⊥² μ_B² / 3kT)(1 + x/6 + …).

The leading terms are the Curie law for S = 1. If g∥ = g⊥, the first-order terms cancel in the orientational average (χ∥ + 2χ⊥)/3. To this order such an average carries no information about D, while the two separate susceptibilities do.

Now cool the ions, taking B → 0 before T → 0. For D > 0, x → +∞ and the ground state is |0⟩. Then

χ∥ → 0, χ⊥ → 2N μ₀ g⊥² μ_B² / D.

For D < 0, put y = |D|/(kT) and multiply numerator and denominator by e^(−y):

χ∥ = (2N μ₀ g∥² μ_B² / kT) / (2 + e^(−y)),
χ⊥ = (2N μ₀ g⊥² μ_B² / |D|) · (1 − e^(−y)) / (2 + e^(−y)).

As T → 0, χ∥ approaches N μ₀ g∥² μ_B²/(kT) and diverges, while χ⊥ saturates at N μ₀ g⊥² μ_B²/|D|. This plateau is half the one for positive D of the same magnitude and the same g⊥. The reason lies in the levels: for D < 0 the ground doublet consists of |s⟩ and |d⟩, equally populated at zero field, and the transverse field shifts |s⟩ but not |d⟩.


PROBLEM 5. THE SIGN OF D FROM A RATIO

Suppose g∥ and g⊥ are known. Show that one pair of susceptibilities at one temperature fixes D, including its sign.

Solution. Divide out the g factors and define

ρ = (χ∥/g∥²) / (χ⊥/g⊥²).

The density N and the common denominator cancel, leaving

ρ = x / (e^x − 1).

Its derivative is

dρ/dx = [e^x(1 − x) − 1] / (e^x − 1)².

For x ≠ 0, e^(−x) > 1 − x, so the numerator is negative. At x = 0 the function continues smoothly with value 1 and slope −1/2. Thus ρ falls steadily from +∞ at x → −∞ to 0 at x → +∞, and each positive ρ belongs to one value of x. In particular, ρ > 1 means D < 0, and ρ < 1 means D > 0.


PROBLEM 6. A DOPED SEMICONDUCTOR WITH NEGATIVE D

Consider a model semiconductor crystal containing spin-1 ions on equivalent axial sites. The assumed parameters are D = −0.1 meV, g∥ = 2.2, g⊥ = 2.1 and N = 10¹⁹ cm⁻³. Find the ionic contributions to the two susceptibilities at 20 K, 2 K and 0.1 K.

Solution. At 2 K, x = −0.580. The results of Problems 2 and 3 give:

T = 20 K: χ∥ = 1.29 × 10⁻⁵, χ⊥ = 1.14 × 10⁻⁵
T = 2 K: χ∥ = 1.48 × 10⁻⁴, χ⊥ = 1.02 × 10⁻⁴
T = 0.1 K: χ∥ = 0.00379, χ⊥ = 2.97 × 10⁻⁴

The transverse plateau from Problem 4 is 2.97 × 10⁻⁴. At 0.1 K, χ⊥ lies below it by a relative amount of 1.4 × 10⁻⁵. Over the same cooling, χ∥ keeps growing because the ground doublet retains its moment along the axis.

The reduced ratio ρ at 2 K is 1.32. It exceeds 1, as Problem 5 requires for negative D. The raw ratio χ∥/χ⊥ is 1.45; the difference between the two comes from the unequal g factors.


PROBLEM 7. READING D BACK

A second model crystal has the same g factors but unknown D and N. Suppose its ionic susceptibilities at 2 K give ρ = 1.5. Find D.

Solution. Since ρ > 1, D is negative. With y = |D|/(kT), the ratio of Problem 5 becomes

ρ = y / (1 − e^(−y)), or y − ρ = −ρ e^(−y).

Set w = y − ρ. Then w e^w = −ρ e^(−ρ). One root is w = −ρ, which gives y = 0; it entered when the equation was multiplied by 1 − e^(−y), and is discarded. The other is the principal branch W₀ of the Lambert function:

y = ρ + W₀(−ρ e^(−ρ)).

For ρ > 1 this branch has W₀ > −1, so y is positive. Here y = 0.874, and

D = −y kT = −0.151 meV.

The ion density was not needed. Two orientations of one crystal, at one temperature and with known g factors, determine both the size and the sign of D within these premises.

With best wishes,
Jonas